\section*{Critical spin-torque currents of in-plane and perpendicular layers at equal stability}

\section*{Question}

A magnetic memory cell stores a bit in the direction of a thin free layer, and a spin-polarized current reverses it. Two cells have the same area, thickness, magnetization, damping and energy barrier against thermal reversal. In one the magnetization lies in the film plane, in the other along the film normal. What current density does each need, how does it scale with barrier and area, and does the loss of linear stability already amount to switching?

\section*{Answer}

\subsection*{The equation of motion}

Treat the layer as one rigid moment $M_sV\mathbf m$ with $|\mathbf m|=1$, area $A$, thickness $t$ and volume $V=At$. Let $\mathbf e_3$ be the initial easy direction. There is no applied field and no field-like torque, and the current polarization is collinear with $\mathbf e_3$. Positive current $I$ is the sign that pushes $\mathbf m$ away from $\mathbf e_3$.

The angular momentum of the layer has magnitude $M_sV/\gamma$, with $\gamma>0$. Electrons arrive at the rate $I/e$, each carrying $\hbar/2$. With efficiency $\eta$, the layer absorbs the part of this flux transverse to $\mathbf m$. At an angle $\theta$ from $\mathbf e_3$,
\begin{equation}
\frac{M_sV}{\gamma}\,|\dot{\mathbf m}|_{\rm spin}=\frac{\hbar}{2}\frac{\eta I}{e}\sin\theta .
\end{equation}
Since $\mathbf m\times(\mathbf m\times\mathbf e_3)=\mathbf m\,m_3-\mathbf e_3$ has length $\sin\theta$ and points away from $\mathbf e_3$, the Landau--Lifshitz--Gilbert--Slonczewski equation reads
\begin{equation}
\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf T=-\gamma\,\mathbf m\times\mathbf B+\gamma a\,\mathbf m\times(\mathbf m\times\mathbf e_3),\qquad
a=\frac{\hbar\eta I}{2eM_sV}.
\end{equation}
The current enters through $a$, which has the unit of a magnetic field.

To isolate $\dot{\mathbf m}$, take the cross product with $\mathbf m$. Because $\mathbf m\cdot\dot{\mathbf m}=0$, we have $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, so $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$. Inserting this gives
\begin{equation}
\dot{\mathbf m}=\frac{\mathbf T+\alpha\,\mathbf m\times\mathbf T}{1+\alpha^2}.
\label{explicit}
\end{equation}

\subsection*{Two stiffnesses, one barrier}

For the in-plane layer let axis 2 be the film normal. The energy divided by $M_sV$ is
\begin{equation}
u=\tfrac12B_k(1-m_3^2)+\tfrac12B_dm_2^2
=\tfrac12B_km_1^2+\tfrac12(B_k+B_d)m_2^2 ,
\end{equation}
where $m_3^2=1-m_1^2-m_2^2$ was used. Here $B_k$ is the in-plane anisotropy field and $B_d=\mu_0M_s$ the thin-film demagnetizing field. The stiffness fields for the two deflections are $B_1=B_k$ and $B_2=B_k+B_d$.

For the perpendicular layer, axis 3 is the normal. An interface anisotropy $K_i$ per area competes with demagnetization, and the energy density is $(-K_i/t+\mu_0M_s^2/2)\,m_3^2$. Setting this equal to $-M_sB_km_3^2/2$ gives the net field $B_k=2K_i/(M_st)-\mu_0M_s$. Both transverse directions are equivalent, so $B_1=B_2=B_k$.

Every path from $\mathbf e_3$ to $-\mathbf e_3$ crosses $m_3=0$, where $u\ge B_k/2$. Rotation through axis 1 attains this value without exceeding it. In both layers, therefore,
\begin{equation}
E_b=\tfrac12M_sVB_k=\Delta k_BT ,
\end{equation}
with $\Delta$ the stability factor. Equal $\Delta$ at equal volume, magnetization and temperature means equal $B_k$. It fixes the exponential factor $e^{\Delta}$ of the lifetime; the prefactor is not treated here and need not be the same in the two layers.

\subsection*{Where the initial state loses stability}

Near $\mathbf e_3$ use $\mathbf B=-(B_1m_1,B_2m_2,0)$. The effective field is minus the gradient of $u$ with respect to $\mathbf m$. Taken from the first form of $u$, it differs from this $\mathbf B$ only by the vector $B_k\mathbf m$, which exerts no torque. To first order in $m_1,m_2$,
\begin{equation}
T_1=\gamma(am_1-B_2m_2),\qquad T_2=\gamma(B_1m_1+am_2),
\end{equation}
and $\mathbf m\times\mathbf T$ has components $(-T_2,T_1)$. Equation (\ref{explicit}) becomes
\begin{equation}
\begin{pmatrix}\dot m_1\\ \dot m_2\end{pmatrix}
=\frac{\gamma}{1+\alpha^2}
\begin{pmatrix}a-\alpha B_1&-(B_2+\alpha a)\\ B_1+\alpha a&a-\alpha B_2\end{pmatrix}
\begin{pmatrix}m_1\\ m_2\end{pmatrix}.
\end{equation}
Without its prefactor, the matrix has determinant
\begin{align}
&(a-\alpha B_1)(a-\alpha B_2)+(B_2+\alpha a)(B_1+\alpha a)\nonumber\\
&\quad=a^2-\alpha a(B_1+B_2)+\alpha^2B_1B_2+B_1B_2+\alpha a(B_1+B_2)+\alpha^2a^2\nonumber\\
&\quad=(1+\alpha^2)(a^2+B_1B_2)>0 .
\end{align}
With a positive determinant, stability is lost when the trace, proportional to $2a-\alpha(B_1+B_2)$, changes sign:
\begin{equation}
a_c=\frac{\alpha}{2}(B_1+B_2),\qquad
I_c=\frac{e\alpha}{\hbar\eta}M_sV(B_1+B_2).
\label{threshold}
\end{equation}
No expansion in $\alpha$ was made. If $\eta$ depends on angle, its initial value enters here, because the spin torque is already of first order in the deflection.

The eigenvalues are
\begin{equation}
\lambda=\frac{\gamma}{1+\alpha^2}\left[a-a_c\pm\sqrt{(a-a_c)^2-(1+\alpha^2)(a^2+B_1B_2)}\right].
\end{equation}
For $a\ge a_c$ the root is imaginary, since $(a-a_c)^2\le a^2$. The deflection spirals outward at the rate $\gamma(a-a_c)/(1+\alpha^2)$.

\subsection*{Scaling at equal barrier}

Put $M_sVB_k=2E_b$ into equation (\ref{threshold}) and divide by $A$:
\begin{align}
J_{\rm perp}&=\frac{4e\alpha}{\hbar\eta}\frac{E_b}{A},\\
J_{\rm in}&=\frac{4e\alpha}{\hbar\eta}\frac{E_b}{A}+\frac{e\alpha}{\hbar\eta}\mu_0M_s^2t,
\qquad \frac{J_{\rm in}}{J_{\rm perp}}=1+\frac{B_d}{2B_k}.
\label{densities}
\end{align}
The threshold contains the mean of the two stiffnesses, because the precessing moment is damped in both directions. The barrier contains the smaller one. In the in-plane layer the current must overcome damping from a stiffness that adds nothing to the barrier.

At fixed barrier, the perpendicular threshold current is independent of area and its density falls as $1/A$. As the area grows at fixed barrier, the in-plane density tends to the second term of equation (\ref{densities}), which depends on neither barrier nor area.

\subsection*{An estimate}

Take the round model values $M_s=1$ MA/m, $t=2$ nm, $A=5000$ nm$^2$, $\alpha=0.01$, $\eta=0.5$ and $\Delta=60$ at 300 K. The barrier is $2.485\times10^{-19}$ J and the volume $10^{-23}$ m$^3$, so
\begin{equation}
B_k=\frac{2(2.485\times10^{-19}\,{\rm J})}{(10^6\,{\rm A/m})(10^{-23}\,{\rm m^3})}=49.7\ {\rm mT},
\qquad B_d=1256.6\ {\rm mT}.
\end{equation}
With this thin-film value of the demagnetizing field, the perpendicular layer needs $K_i=1.31$ mJ/m$^2$, most of which cancels demagnetization. A cell of finite width has a smaller effective demagnetizing field, which the model neglects. For a uniformly magnetized disc of this area and thickness the reduction is about 0.14 T, which lowers the required $K_i$ to about 1.17 mJ/m$^2$. For an ellipse whose shape alone supplies $B_k$ (aspect ratio about 2.2), $B_d$ is about 1.08 T, so the in-plane threshold density and the ratio found below drop by about 13\%, to roughly 7.2 MA/cm$^2$ and 12. The in-plane layer is also taken to have no interface anisotropy, which would lower $B_d$ further. The threshold torque fields are
\begin{align}
a_{c,\rm perp}&=0.01\times49.7\ {\rm mT}=0.497\ {\rm mT},\\
a_{c,\rm in}&=0.01\left(49.7+\tfrac12\times1256.6\right){\rm mT}=6.78\ {\rm mT}.
\end{align}
Through $I=2eM_sVa/(\hbar\eta)$ these correspond to 30.2 and 412 $\mu$A. Division by the area gives
\begin{equation}
J_{\rm perp}=0.604\ {\rm MA/cm^2}=6.04\times10^9\ {\rm A/m^2},\qquad
J_{\rm in}=8.24\ {\rm MA/cm^2}=8.24\times10^{10}\ {\rm A/m^2}.
\end{equation}
The ratio is $1+1256.6/(2\times49.7)=13.6$. Of the in-plane density, 7.64 MA/cm$^2$ is the area-independent term. Doubling the area at the same barrier halves the perpendicular density to 0.302 MA/cm$^2$, but lowers the in-plane one only to 7.94 MA/cm$^2$.

The comparison assumes equal $\alpha/\eta$. A perpendicular layer with $\alpha/\eta$ larger by 13.6 would lose its advantage in threshold.

A low threshold does not imply fast motion. At twice its own threshold each layer has growth time $(1+\alpha^2)/(\gamma a_c)$: 0.84 ns in-plane and 11.4 ns perpendicular. These times belong to currents that differ by the factor 13.6. At equal current the rate $\gamma(a-a_c)/(1+\alpha^2)$ is larger in the perpendicular layer, whose growth time at twice the in-plane threshold is 0.43 ns. A short pulse starting from a small deflection therefore needs a current well above threshold.

\subsection*{Is instability the same as switching?}

For the perpendicular layer with constant $\eta$, it is. With $\mathbf B=B_km_3\mathbf e_3$, the third component of $\mathbf T/\gamma$ is $-a\sin^2\theta$, and that of $\mathbf m\times\mathbf T/\gamma$ is $B_k\cos\theta\sin^2\theta$. Since $\dot m_3=-\sin\theta\,\dot\theta$,
\begin{equation}
\dot\theta=\frac{\gamma\sin\theta}{1+\alpha^2}\,(a-\alpha B_k\cos\theta).
\end{equation}
If $a>\alpha B_k$, the bracket is positive at every angle, and any initial deflection grows to full reversal. Integration of the full equation from a deflection of 0.1 rad returns to $m_3=1$ at $0.95\,a_c$ and ends at $m_3=-1$ at $1.05\,a_c$, where it takes about 0.28 $\mu$s to reach $m_3=0$. Below threshold the bracket is still positive for $\cos\theta<a/a_c$, so at $0.95\,a_c$ a deflection larger than 0.32 rad also reverses.

The in-plane layer needs a separate argument. For weak damping, follow the energy fraction $f=2u/B_k$, which is 1 at the barrier. With $\mathbf B=(0,-B_dm_2,B_km_3)$ and $a$ of order $\alpha$, leading order gives
\begin{equation}
\frac{1}{\gamma}\frac{du}{dt}=-\frac{\mathbf B\cdot\dot{\mathbf m}}{\gamma}
=a\left[B_3-(\mathbf m\cdot\mathbf B)m_3\right]-\alpha|\mathbf m\times\mathbf B|^2 .
\end{equation}
The definition of $f$ gives $\mathbf m\cdot\mathbf B=B_km_3^2-B_dm_2^2=B_k(1-f)$, so the pumping term is $aB_kfm_3$. The undamped orbit is
\begin{equation}
m_1=\sqrt f\cos\varphi,\qquad m_2=\sqrt{\frac{fB_k}{B_k+B_d}}\,\sin\varphi .
\end{equation}
Replacing $B_km_3^2$ by $B_k(1-f)+B_dm_2^2$, we find on this orbit
\begin{align}
|\mathbf m\times\mathbf B|^2&=B_d^2m_2^2+B_k^2m_3^2-B_k^2(1-f)^2\nonumber\\
&=B_k^2f(1-f)+B_d(B_k+B_d)m_2^2\nonumber\\
&=fB_k\left[B_k(1-f)+B_d\sin^2\varphi\right].
\end{align}
Precession gives $\dot m_1=-\gamma(B_k+B_d)m_2m_3$, hence $\dot\varphi=\gamma\sqrt{B_k(B_k+B_d)}\,m_3$. Time is therefore weighted by $d\varphi/m_3$, and the pumping integral is $2\pi aB_kf$ up to a common factor. Gain equals loss at
\begin{equation}
a(f)=\frac{\alpha}{2\pi}\int_0^{2\pi}\frac{B_k(1-f)+B_d\sin^2\varphi}{m_3}\,d\varphi .
\end{equation}
As $f\to0$, $m_3\to1$ and $a(f)\to\alpha(B_k+B_d/2)=a_c$. On the orbit $m_3^2\ge1-f$, so the term $B_k(1-f)/m_3$ is at most $B_k\sqrt{1-f}$ and vanishes as $f\to1$. In the same limit $m_3\to|\sin\varphi|\sqrt{B_d/(B_k+B_d)}$, and $\int_0^{2\pi}|\sin\varphi|\,d\varphi=4$ gives
\begin{equation}
a^*=\frac{2\alpha}{\pi}\sqrt{B_d(B_d+B_k)},\qquad
\frac{a^*}{a_c}=\frac4\pi\,\frac{\sqrt{B_d(B_d+B_k)}}{B_d+2B_k}.
\end{equation}
The ratio tends to $4/\pi$ for $B_d\gg B_k$. It falls below one for $B_d<5.1\,B_k$, and at $B_d=B_k$ it is $4\sqrt2/(3\pi)=0.60$. In that range $a^*$ is not the switching value for a moment starting near $\mathbf e_3$: at $B_d=B_k$, $a(f)$ falls with $f$, and the loss of stability at $a_c$ already leads to reversal.

In the example $a^*/a_c=1.20$, and a numerical scan finds $a(f)$ rising with $f$. An orbit below the balance energy then gains energy and one above it loses energy, so the oscillation is stable. At $1.05\,a_c$ the motion, integrated from a deflection of 0.3 rad toward axis 1 in this run and the next, stays in the original well, with mean energy 0.49 of the barrier, as the orbit average predicts. At $1.25\,a_c$ it reverses. These two runs bracket the switching current without locating it precisely.

The orbit-average estimate of the in-plane switching density is $1.203\times8.24=9.9$ MA/cm$^2$, which is 16.4 times the perpendicular value. Unlike $a_c$, this estimate depends on $\eta$ along the whole orbit, here taken constant.

Thermal fluctuations can cause reversal below these currents if the pulse is long enough, and a layer that reverses non-uniformly lies outside the single-moment model. The numerical output below lists the values behind the estimate.

\section*{Computed values}
\begin{verbatim}
Saturation magnetization: 1.00 MA/m
Thickness: 2.0 nm; area: 5000 nm^2
Damping: 0.010; spin efficiency: 0.50
Stability factor: 60 at 300 K
Energy barrier: 2.4852e-19 J
Anisotropy field Bk, both layers: 49.70 mT
Demagnetizing field Bd: 1256.6 mT
Interface anisotropy needed, perpendicular: 1.306 mJ/m^2
Threshold torque field, in-plane: 6.780 mT
Threshold torque field, perpendicular: 0.497 mT
Threshold current, in-plane: 412.0 uA
Threshold current, perpendicular: 30.21 uA
Threshold density, in-plane: 8.241 MA/cm^2 = 8.241e+10 A/m^2
Threshold density, perpendicular: 0.604 MA/cm^2 = 6.041e+09 A/m^2
Threshold ratio in-plane/perpendicular: 13.64
Area-independent part, in-plane density: 7.637 MA/cm^2
Double area, same barrier, in-plane: 7.939 MA/cm^2
Double area, same barrier, perpendicular: 0.302 MA/cm^2
Frequency at threshold, in-plane: 7.14 GHz
Frequency at threshold, perpendicular: 1.39 GHz
Growth time at twice threshold, in-plane: 0.84 ns
Growth time at twice threshold, perpendicular: 11.43 ns
In-plane switching/threshold, orbit average: 1.203
In-plane switching density, orbit average: 9.91 MA/cm^2
Switching ratio in-plane/perpendicular: 16.41
Perpendicular, 0.95 x threshold, start m3 = 0.9950, final m3: 1.0000
Perpendicular, 1.05 x threshold, final m3: -1.0000
In-plane, 1.05 x threshold, lowest late m3: 0.712
In-plane, 1.05 x threshold, mean energy/barrier: 0.494
Same at half the damping: 0.493; orbit average: 0.493
In-plane, 1.25 x threshold, final m3: -1.0000
\end{verbatim}
